# Image Attraction and Orientation of a Linear Quadrupole above a Perfect Conductor: a numerical check

```python
"""
Result under test: a linear point quadrupole Q at height d above a grounded
perfect conductor, its axis tilted by t from the surface normal, has energy
  U = -3 k Q^2 (3 + 2 cos(t)^2 + 3 cos(t)^4) / (256 d^5),  k = 1/(4 pi eps0).
Q = sum of charge*(3 s^2 - r^2)/2, with s measured along the axis.
Upright (t = 0) is bound 8/3 times as strongly as flat (t = 90 degrees)
when the centre is at the same height. The energy is zero at infinite height.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, dft, lib

lib.num_threads(1)
COULOMB = 1 / (4 * np.pi * const.epsilon_0)
BOHR = const.physical_constants["Bohr radius"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
MEV = 1e-3 * const.e
NM = 1e-9


def image_energy(quadrupole, height, tilt, coulomb=COULOMB):
    c2 = np.cos(tilt) ** 2
    return (-3 * coulomb * quadrupole**2 * (3 + 2 * c2 + 3 * c2**2)
            / (256 * height**5))


# Fourth derivatives of 1/r on the surface normal, by symbolic algebra.
x, y, z = sp.symbols("x y z", real=True)
tilt_symbol = sp.symbols("tilt", real=True)
inverse_r = 1 / sp.sqrt(x**2 + y**2 + z**2)
on_normal = {x: 0, y: 0, z: 1}
d_zzzz = sp.diff(inverse_r, z, 4).subs(on_normal)
d_xxzz = sp.diff(inverse_r, x, 2, z, 2).subs(on_normal)
d_xxxx = sp.diff(inverse_r, x, 4).subs(on_normal)
assert (d_zzzz, d_xxzz, d_xxxx) == (24, -12, 9)


# Potential of source plus image, in units k = Q = d = 1.
def quadrupole_potential(strength, axis, centre_z):
    rel = sp.Matrix([x, y, z - centre_z])
    r = sp.sqrt(rel.dot(rel))
    return strength * (3 * axis.dot(rel)**2 / r**5 - 1 / r**3) / 2


sin_t, cos_t = sp.sin(tilt_symbol), sp.cos(tilt_symbol)
total_potential = (
    quadrupole_potential(1, sp.Matrix([sin_t, 0, cos_t]), 1)
    + quadrupole_potential(-1, sp.Matrix([sin_t, 0, -cos_t]), -1))
plane_potential = sp.lambdify((x, y, tilt_symbol),
                              total_potential.subs(z, 0), "numpy")
plane_field = sp.lambdify((x, y, tilt_symbol),
                          -sp.diff(total_potential, z).subs(z, 0), "numpy")
rng = np.random.default_rng(4)
px, py, pt = rng.uniform(-3, 3, (3, 200))
assert np.max(np.abs(plane_potential(px, py, pt))) < 1e-12

# Pull of the induced surface charge, integrated over the whole plane.
nodes, weights = np.polynomial.legendre.leggauss(160)
polar = (nodes + 1) * np.pi / 4
polar_weight = weights * np.pi / 4
radius = np.tan(polar)[:, None]
area_weight = (polar_weight * np.tan(polar) / np.cos(polar)**2)[:, None]
azimuth = np.arange(32)[None, :] * 2 * np.pi / 32
force_errors = []
for tilt in np.radians([0, 25, 50, 70, 90]):
    field = plane_field(radius * np.cos(azimuth),
                        radius * np.sin(azimuth), tilt)
    pull = np.sum(field**2 * area_weight) * (2 * np.pi / 32) / (8 * np.pi)
    expected = 5 * abs(image_energy(1, 1, tilt, 1))
    force_errors.append(abs(pull / expected - 1))
assert max(force_errors) < 1e-8

# Explicit image sums for three charges on a short rod, Q = 1 and k = 1.
mp.mp.dps = 40


def three_charge_energy(tilt, height, arm=mp.mpf("1e-4")):
    tilt, height = mp.mpf(tilt), mp.mpf(height)
    end_charge = 1 / (2 * arm**2)
    rod = [(end_charge, -arm), (-2 * end_charge, mp.mpf(0)),
           (end_charge, arm)]
    energy = mp.mpf(0)
    for q1, s1 in rod:
        for q2, s2 in rod:
            dx = (s1 - s2) * mp.sin(tilt)
            dz = 2 * height + (s1 + s2) * mp.cos(tilt)
            energy -= q1 * q2 / (2 * mp.sqrt(dx**2 + dz**2))
    return energy


tilts = np.linspace(0, np.pi / 2, 19)
rod_energies = np.array([float(three_charge_energy(t, 1)) for t in tilts])
rod_error = np.max(np.abs(rod_energies / image_energy(1, 1, tilts, 1) - 1))
assert rod_error < 1e-6  # the remaining error is of order (arm/height)^2
assert np.all(np.diff(rod_energies) > 0)
rod_ratio = rod_energies[0] / rod_energies[-1]
assert abs(rod_ratio - 8 / 3) < 1e-6
rod_power = float(mp.log(three_charge_energy(0.6, 2)
                         / three_charge_energy(0.6, 1)) / mp.log(2))
assert abs(rod_power + 5) < 1e-6
break_even_factor = (3 / 8) ** 0.2
flat_lowered = float(three_charge_energy(np.pi / 2, break_even_factor))
assert abs(flat_lowered / rod_energies[0] - 1) < 1e-6

# Carbon dioxide: charge density and quadrupole moment, axis along z.
bond = 0.116 * NM
bond_bohr = bond / BOHR
atoms = [("C", (0, 0, 0)), ("O", (0, 0, bond_bohr)),
         ("O", (0, 0, -bond_bohr))]
BASIS = "aug-cc-pvdz"
molecule = gto.M(atom=atoms, basis=BASIS, unit="Bohr", verbose=0)
mean_field = dft.RKS(molecule)
mean_field.xc = "pbe0"
mean_field.conv_tol = 1e-10
mean_field.kernel()
assert mean_field.converged
density = mean_field.make_rdm1()
nuclear_charge = molecule.atom_charges()
nuclei = molecule.atom_coords()
n_ao = molecule.nao_nr()
second_integrals = molecule.intor("int1e_rr").reshape(3, 3, n_ao, n_ao)
second_moment = (np.einsum("a,ai,aj->ij", nuclear_charge, nuclei, nuclei)
                 - np.einsum("ijpq,qp->ij", second_integrals, density))
quadrupole_au = (second_moment[2, 2]
                 - (second_moment[0, 0] + second_moment[1, 1]) / 2)
quadrupole = quadrupole_au * const.e * BOHR**2

# The molecule is its own mirror image in the planes through its centre, so
# its image is a shifted copy with every charge reversed.
rows, cols = np.tril_indices(n_ao)
packed_density = density[rows, cols] * np.where(rows == cols, 1.0, 2.0)


def electron_potential(point):
    with molecule.with_rinv_origin(point):
        return np.einsum("pq,qp->", molecule.intor("int1e_rinv"), density)


def density_image_energy(height, upright):
    shift = np.zeros(3)
    shift[2 if upright else 0] = 2 * height / BOHR
    copy = [(name, tuple(np.array(pos) + shift)) for name, pos in atoms]
    pair = gto.M(atom=atoms + copy, basis=BASIS, unit="Bohr", verbose=0)
    n = molecule.nbas
    repulsion = pair.intor("int2e", aosym="s4",
                           shls_slice=(0, n, 0, n, n, 2*n, n, 2*n))
    energy = packed_density @ repulsion @ packed_density
    for za, ra in zip(nuclear_charge, nuclei):
        energy -= za * electron_potential(ra + shift)
        energy -= za * electron_potential(ra - shift)
        for zb, rb in zip(nuclear_charge, nuclei):
            energy += za * zb / np.linalg.norm(ra - rb - shift)
    return -0.5 * energy * HARTREE


# Size corrections start at 1/d^2; removing them must leave the point formula.
far_heights = np.array([0.8, 1.2]) * NM
far_limits = []
for upright, tilt in [(True, 0.0), (False, np.pi / 2)]:
    ratios = np.array([density_image_energy(h, upright)
                       / image_energy(quadrupole, h, tilt)
                       for h in far_heights])
    h2 = far_heights**2
    far_limits.append((ratios[1] * h2[1] - ratios[0] * h2[0])
                      / (h2[1] - h2[0]))
# One percent allows for the next size correction, of order 1/d^4.
assert max(abs(np.array(far_limits) - 1)) < 0.01

# Worked example and the effects left out of the point model.
height = 0.30 * NM
contact_height = height - bond
upright_energy = image_energy(quadrupole, height, 0)
flat_energy = image_energy(quadrupole, height, np.pi / 2)
contact_energy = image_energy(quadrupole, contact_height, np.pi / 2)
density_upright = density_image_energy(height, True)
density_flat = density_image_energy(height, False)
density_contact = density_image_energy(contact_height, False)
grid = mean_field.grids
grid_density = mean_field._numint.get_rho(molecule, density, grid)
electrons = grid_density * grid.weights
spill_upright = electrons[grid.coords[:, 2] < -height / BOHR].sum()
spill_contact = electrons[grid.coords[:, 0] < -contact_height / BOHR].sum()

polarizability_volume = 2.6e-30  # rough mean value for the molecule, m^3
molecule_ev, surface_ev = 15.0, 10.0  # rough excitation energies
c3 = (polarizability_volume * const.e * molecule_ev * surface_ev
      / (8 * (molecule_ev + surface_ev)))
frequency_integral = quad(
    lambda w: 1 / ((1 + (w / molecule_ev)**2) * (1 + (w / surface_ev)**2)),
    0, np.inf)[0]
c3_integral = (polarizability_volume * const.e * frequency_integral
               / (4 * np.pi))
assert abs(c3_integral / c3 - 1) < 1e-7
dispersion = -c3 / height**3
image_field = 3 * COULOMB * abs(quadrupole) / (2 * height)**4
induction = -0.5 * polarizability_volume / COULOMB * image_field**2
plane_shift = 0.02 * NM


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("TESTS")
show("1/r fourth derivative zzzz at r=1", float(d_zzzz))
show("1/r fourth derivative xxzz at r=1", float(d_xxzz))
show("1/r fourth derivative xxxx at r=1", float(d_xxxx))
show("three-charge upright/flat ratio", rod_ratio, digits=7)
show("three-charge energy power of height", rod_power, digits=7)
show("largest relative error, three charges", rod_error, digits=2)
show("largest relative error, surface force", max(force_errors), digits=2)
show("density/point energy, far limit, upright", far_limits[0], digits=5)
show("density/point energy, far limit, flat", far_limits[1], digits=5)
print("CARBON DIOXIDE, PBE0/aug-cc-pVDZ")
show("C-O distance (chosen)", bond / NM, "nm")
show("quadrupole moment", quadrupole * 1e40, "1e-40 C m^2")
show("quadrupole moment, converted", quadrupole_au, "e bohr^2")
show("centre height (chosen)", height / NM, "nm")
for degrees in (0, 30, 60, 90):
    show(f"point energy at tilt {degrees} deg",
         image_energy(quadrupole, height, np.radians(degrees)) / MEV, "meV")
show("upright energy, converted",
     upright_energy * const.N_A / 1000, "kJ/mol")
show("upright minus flat energy", (upright_energy - flat_energy) / MEV, "meV")
show("upright pull toward surface", 5 * abs(upright_energy) / height * 1e12,
     "pN")
show("upright point energy at doubled height",
     image_energy(quadrupole, 2 * height, 0) / MEV, "meV")
show("break-even height factor", break_even_factor)
show("break-even flat height", break_even_factor * height / NM, "nm")
show("flat height at equal oxygen clearance", contact_height / NM, "nm")
show("flat point energy at that height", contact_energy / MEV, "meV")
show("flat there / upright at chosen height", contact_energy / upright_energy)
print("EFFECTS LEFT OUT")
show("density energy, upright, chosen height", density_upright / MEV, "meV")
show("density energy, flat, chosen height", density_flat / MEV, "meV")
show("density upright/flat ratio", density_upright / density_flat)
show("density energy, flat, equal clearance", density_contact / MEV, "meV")
show("electrons past plane, upright", spill_upright, digits=2)
show("electrons past plane, flat, equal clearance", spill_contact, digits=2)
show("image-plane shift tried", plane_shift / NM, "nm")
show("upright energy, plane nearer",
     image_energy(quadrupole, height - plane_shift, 0) / MEV, "meV")
show("upright energy, plane farther",
     image_energy(quadrupole, height + plane_shift, 0) / MEV, "meV")
show("polarizability volume (rough)", polarizability_volume * 1e27, "nm^3", 2)
show("molecular excitation energy (rough)", molecule_ev, "eV", 2)
show("surface excitation energy (rough)", surface_ev, "eV", 2)
show("polarization by image, upright (uniform field, mean polarizability; underestimate)", induction / MEV, "meV", 2)
show("dispersion estimate", dispersion / MEV, "meV", 2)
show("thermal energy kT at 100 K", const.k * 100 / MEV, "meV", 3)
print("done: every assertion held")
```

Running it gives:

```
TESTS
1/r fourth derivative zzzz at r=1: 24
1/r fourth derivative xxzz at r=1: -12
1/r fourth derivative xxxx at r=1: 9
three-charge upright/flat ratio: 2.666667
three-charge energy power of height: -5
largest relative error, three charges: 1.3e-08
largest relative error, surface force: 5.4e-15
density/point energy, far limit, upright: 1.0001
density/point energy, far limit, flat: 1
CARBON DIOXIDE, PBE0/aug-cc-pVDZ
C-O distance (chosen): 0.116 nm
quadrupole moment: -14.8 1e-40 C m^2
quadrupole moment, converted: -3.299 e bohr^2
centre height (chosen): 0.3 nm
point energy at tilt 0 deg: -4.742 meV
point energy at tilt 30 deg: -3.668 meV
point energy at tilt 60 deg: -2.186 meV
point energy at tilt 90 deg: -1.778 meV
upright energy, converted: -0.4576 kJ/mol
upright minus flat energy: -2.964 meV
upright pull toward surface: 12.66 pN
upright point energy at doubled height: -0.1482 meV
break-even height factor: 0.8219
break-even flat height: 0.2466 nm
flat height at equal oxygen clearance: 0.184 nm
flat point energy at that height: -20.49 meV
flat there / upright at chosen height: 4.321
EFFECTS LEFT OUT
density energy, upright, chosen height: -4.632 meV
density energy, flat, chosen height: -1.707 meV
density upright/flat ratio: 2.713
density energy, flat, equal clearance: -15.71 meV
electrons past plane, upright: 0.0023
electrons past plane, flat, equal clearance: 0.0079
image-plane shift tried: 0.02 nm
upright energy, plane nearer: -6.696 meV
upright energy, plane farther: -3.434 meV
polarizability volume (rough): 0.0026 nm^3
molecular excitation energy (rough): 15 eV
surface excitation energy (rough): 10 eV
polarization by image, upright (uniform field, mean polarizability; underestimate): -0.086 meV
dispersion estimate: -72 meV
thermal energy kT at 100 K: 8.62 meV
done: every assertion held
```
